# Chemical Potential of One Parabolic Two-Dimensional Subband at Any Temperature: a numerical check

```python
# Result under test: for one parabolic 2D subband with edge E0,
#   mu - E0 = kT ln(exp(n/(D kT)) - 1),  D = g m/(2 pi hbar^2).
# n: mobile sheet density, g: spin times valley degeneracy,
# m: sqrt(mx*my), D: density of states per area, EF = n/D, x = EF/kT.
# Internal units: eV and nm; 1 nm^-2 = 1e14 cm^-2.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit, ndtr, ai_zeros, ellipk

KB = const.k / const.e
HB = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/(2 m_e), eV nm^2
COUL = const.e / (4 * np.pi * const.epsilon_0) * 1e9    # e^2/(4 pi eps0), eV nm
CM2 = 1e14


def dos(mass, degeneracy):
    return degeneracy * mass / (4 * np.pi * HB)


def closed_mu(n, kT, D):
    ef = n / D
    return ef + kT * np.log(-np.expm1(-ef / kT))


# Rough typical parameters of a thin In2O3 channel
mass, eps_r, thickness = 0.2, 9.0, 3.0
mobility = 50.0          # cm^2/(V s)
alpha = 0.4              # nonparabolicity, 1/eV
eps_gate = 18.0          # gate insulator
D = dos(mass, 2)
states = [(1e11, 300.), (2e12, 300.), (1e13, 300.), (1e13, 77.), (2e12, 400.)]


# Explicit sum over the k states of a periodic square, spin included
def lattice_density(mu, kT, mx, my, dispersion=lambda e: e):
    side = 400.0
    k = 2 * np.pi * np.arange(-400, 401) / side
    energy = HB * (k[:, None]**2 / mx + k[None, :]**2 / my)
    return 2 * expit((mu - dispersion(energy)) / kT).sum() / side**2


worst_sum = 0.0
for n_cm, T in states:
    n, kT = n_cm / CM2, KB * T
    mu = closed_mu(n, kT, D)
    for mx, my in [(mass, mass), (mass / 2, 2 * mass)]:
        error = abs(lattice_density(mu, kT, mx, my) / n - 1)
        worst_sum = max(worst_sum, error)
assert worst_sum < 1e-6     # finite-area error is exponentially small

# Compressibility by finite differences of the explicit sum
n, kT = 2e12 / CM2, KB * 300
mu, step = closed_mu(n, kT, D), 1e-4
slope = (lattice_density(mu + step, kT, mass, mass)
         - lattice_density(mu - step, kT, mass, mass)) / (2 * step)
assert abs(slope / (D * (1 - np.exp(-n / D / kT))) - 1) < 1e-5


# Fermi integral by quadrature and its numerical inversion
def fermi_integral(eta):
    a = max(eta, 0.0)
    f = lambda e: expit(eta - e)
    opts = dict(epsabs=1e-13, epsrel=1e-12, limit=200)
    low = quad(f, 0, a, **opts)[0] if a > 0 else 0.0
    return low + quad(f, a, a + 60, **opts)[0]


def numeric_eta(x):
    return brentq(lambda eta: fermi_integral(eta) - x, -15, x + 1, xtol=1e-13)


for x in [0.01, 0.1, 1.0, 5.0, 18.0]:
    assert abs(numeric_eta(x) - closed_mu(x, 1.0, 1.0)) < 1e-9
x = 0.1
boltz_coeff = (numeric_eta(x) - np.log(x) - x / 2) / x**2
assert abs(24 * boltz_coeff - 1) < 1e-3
degen_coeffs = [(x - numeric_eta(x)) / np.exp(-x) for x in (8.0, 12.0)]
assert max(abs(c - 1) for c in degen_coeffs) < 1e-3
assert abs(fermi_integral(0.0) - np.log(2)) < 1e-11


# Chemical potential for a density of states D*weight(energy)
def weighted_mu(n, kT, weight, lower):
    e = np.linspace(lower, 3.0, 60001)
    w = D * weight(e)
    f = lambda mu: simpson(w * expit((mu - e) / kT), x=e) - n
    return brentq(f, -2, 2, xtol=1e-12)


assert abs(weighted_mu(n, kT, np.ones_like, 0.0) - closed_mu(n, kT, D)) < 1e-7

# Nonparabolic film: E(1 + alpha E) = hbar^2 k^2/(2m), E from the bulk edge
gamma0 = HB / mass * (np.pi / thickness)**2
bottom = (np.sqrt(1 + 4 * alpha * gamma0) - 1) / (2 * alpha)
nonpar = lambda e: 1 + 2 * alpha * (bottom + e)
bent = lambda e: (np.sqrt(1 + 4 * alpha * (gamma0 + e)) - 1) / (2 * alpha) - bottom
mu_np = weighted_mu(n, kT, nonpar, 0.0)
assert abs(lattice_density(mu_np, kT, mass, mass, bent) / n - 1) < 1e-5

# Disorder: step broadened by a Gaussian of width hbar/(2 tau)
sigma = const.hbar / (2 * mass * const.m_e * mobility * 1e-4)
test_sigma, dilute = 0.02, 1e-7
shift = weighted_mu(dilute, kT, lambda e: ndtr(e / test_sigma), -0.3)
shift -= closed_mu(dilute, kT, D)
assert abs(shift + test_sigma**2 / (2 * kT)) < 2e-5


# Film with hard walls and gate at z=0; all charge in the lowest subband
def film(n):
    N = 600
    h = thickness / (N + 1)
    z = h * np.arange(1, N + 1)
    t = HB / mass / h**2
    V = np.zeros(N)
    for _ in range(80):
        e, psi = eigh_tridiagonal(2 * t + V, -t * np.ones(N - 1),
                                  select='i', select_range=(0, 1))
        p = psi[:, 0]**2
        field = 4 * np.pi * COUL * n / eps_r * (1 - np.cumsum(p) + p / 2)
        new = h * (np.cumsum(field) - field / 2)
        residual = np.max(abs(new - V))
        V = V + 0.5 * (new - V)
    return e[1] - e[0], new[-1], np.sum(p * z), residual


gap_empty = film(0.0)[0]
assert abs(gap_empty / (3 * gamma0) - 1) < 1e-3
n_high = 1e13 / CM2
gap, drop, centroid, residual = film(n_high)
assert residual < 1e-9
# Potential drop must equal surface field times charge centroid
assert abs(drop / (4 * np.pi * COUL * n_high / eps_r * centroid) - 1) < 1e-2
mu_high = closed_mu(n_high, kT, D)
n_second = D * kT * np.log1p(np.exp((mu_high - gap) / kT))

# Unscreened 2D exchange at the Fermi circle, T = 0
kF = np.sqrt(2 * np.pi * n_high)
exchange = -2 / np.pi * COUL / eps_r * kF
ring_sum = quad(lambda q: 4 * q * ellipk(q * q), 0, 1)[0] / (2 * np.pi)
assert abs(-COUL / eps_r * kF * ring_sum / exchange - 1) < 1e-6
gate_field = 4 * np.pi * COUL * n_high / eps_gate * 10    # MV/cm

# Silicon delta layer, rough masses and permittivity, bare donor-sheet potential
mt, ml, eps_si = 0.19, 0.92, 11.7
D_si = dos(mt, 4)
airy_even = -ai_zeros(1)[1][0]
airy_odd = -ai_zeros(1)[0][0]


def sheet_slope(n):
    return 2 * np.pi * COUL * n / eps_si


def sheet_level(m, n, root=airy_even):
    return root * (HB / m * sheet_slope(n)**2)**(1 / 3)


def ladder_offset(n):
    return sheet_level(mt, n) - sheet_level(ml, n)


n_limit = (ladder_offset(1.0) * D_si)**3


def grid_levels(m, n):
    z = np.linspace(-25, 25, 2001)
    t = HB / m / (z[1] - z[0])**2
    return eigh_tridiagonal(2 * t + sheet_slope(n) * abs(z), -t * np.ones(2000),
                            select='i', select_range=(0, 1))[0]


heavy, light = grid_levels(ml, n_limit), grid_levels(mt, n_limit)
assert abs((light[0] - heavy[0]) / (n_limit / D_si) - 1) < 5e-3
assert abs(heavy[1] / sheet_level(ml, n_limit, airy_odd) - 1) < 5e-3
assert light[0] < heavy[1]     # the other valley ladder fills next

print("IN2O3 CHANNEL (rough typical inputs)")
print(f"mass = {mass} m_e; spin*valley degeneracy = 2")
print(f"thickness = {thickness} nm; relative permittivity = {eps_r}")
print(f"mobility = {mobility} cm2/Vs; nonparabolicity = {alpha} 1/eV")
print(f"density of states D = {D*CM2:.4e} 1/(eV cm2)")
print(f"kT at 300 K = {1e3*kT:.3f} meV")
print(f"D kT at 300 K = {D*kT*CM2:.4e} cm^-2")
print(f"density with mu=E0 at 300 K = {D*kT*np.log(2)*CM2:.4e} cm^-2")
print("CHEMICAL POTENTIAL from E0 (energies in meV)")
for n_cm, T in states:
    n_s, t_s = n_cm / CM2, KB * T
    ef, mu_s = n_s / D, closed_mu(n_s, t_s, D)
    classical = t_s * np.log(ef / t_s)
    print(f"n = {n_cm:.0e} cm^-2, T = {T:.0f} K: x = {ef/t_s:.4f}")
    print(f"  mu-E0 = {1e3*mu_s:.3f}; EF = {1e3*ef:.3f}; Boltzmann = {1e3*classical:.3f}")
    print(f"  EF-mu = {1e3*(ef-mu_s):.3e}; mu-Boltzmann = {1e3*(mu_s-classical):.3e}")
    print(f"  edge occupation = {-np.expm1(-ef/t_s):.5f}")
print("TESTED LIMITS")
print(f"largest relative error of k sums = {worst_sum:.1e}")
print(f"Boltzmann x^2 coefficient = {boltz_coeff:.6f} (1/24 = {1/24:.6f})")
print(f"(EF-mu)/(kT exp(-x)) at x=8, 12 = {degen_coeffs[0]:.5f}, {degen_coeffs[1]:.5f}")
print("NEGLECTED EFFECTS at 300 K")
print(f"disorder width hbar/(2 tau) = {1e3*sigma:.1f} meV")
for n_cm in (1e11, 2e12, 1e13):
    n_s = n_cm / CM2
    base = closed_mu(n_s, kT, D)
    d_np = weighted_mu(n_s, kT, nonpar, 0.0) - base
    d_dis = weighted_mu(n_s, kT, lambda e: ndtr(e / sigma), -10 * sigma) - base
    print(f"n = {n_cm:.0e} cm^-2: mu shift, nonparabolic = {1e3*d_np:.1f} meV")
    print(f"  mu shift, disorder = {1e3*d_dis:.1f} meV")
print("At n = 1e13 cm^-2:")
print(f"subband gap, empty film = {gap_empty:.3f} eV; with charge = {gap:.3f} eV")
print(f"second-subband density = {n_second*CM2:.2e} cm^-2")
print(f"unscreened exchange shift at T=0 = {1e3*exchange:.1f} meV")
print(f"gate-insulator field (permittivity {eps_gate:.0f}) = {gate_field:.2f} MV/cm")
print("SILICON DELTA LAYER, bare sheet potential, T=0")
print(f"masses {mt}, {ml} m_e; permittivity {eps_si}; degeneracy 4")
print(f"one-subband density limit = {n_limit*CM2:.2e} cm^-2")
print(f"at 1e14 cm^-2: n/D = {1/D_si:.3f} eV; ladder offset = {ladder_offset(1.0):.3f} eV")
print("no test failed")
```

Printed output:

```
IN2O3 CHANNEL (rough typical inputs)
mass = 0.2 m_e; spin*valley degeneracy = 2
thickness = 3.0 nm; relative permittivity = 9.0
mobility = 50.0 cm2/Vs; nonparabolicity = 0.4 1/eV
density of states D = 8.3546e+13 1/(eV cm2)
kT at 300 K = 25.852 meV
D kT at 300 K = 2.1598e+12 cm^-2
density with mu=E0 at 300 K = 1.4971e+12 cm^-2
CHEMICAL POTENTIAL from E0 (energies in meV)
n = 1e+11 cm^-2, T = 300 K: x = 0.0463
  mu-E0 = -78.833; EF = 1.197; Boltzmann = -79.433
  EF-mu = 8.003e+01; mu-Boltzmann = 6.008e-01
  edge occupation = 0.04524
n = 2e+12 cm^-2, T = 300 K: x = 0.9260
  mu-E0 = 10.899; EF = 23.939; Boltzmann = -1.988
  EF-mu = 1.304e+01; mu-Boltzmann = 1.289e+01
  edge occupation = 0.60386
n = 1e+13 cm^-2, T = 300 K: x = 4.6300
  mu-E0 = 119.441; EF = 119.694; Boltzmann = 39.620
  EF-mu = 2.534e-01; mu-Boltzmann = 7.982e+01
  edge occupation = 0.99024
n = 1e+13 cm^-2, T = 77 K: x = 18.0389
  mu-E0 = 119.694; EF = 119.694; Boltzmann = 19.193
  EF-mu = 9.720e-08; mu-Boltzmann = 1.005e+02
  edge occupation = 1.00000
n = 2e+12 cm^-2, T = 400 K: x = 0.6945
  mu-E0 = 0.093; EF = 23.939; Boltzmann = -12.566
  EF-mu = 2.385e+01; mu-Boltzmann = 1.266e+01
  edge occupation = 0.50067
TESTED LIMITS
largest relative error of k sums = 1.2e-10
Boltzmann x^2 coefficient = 0.041663 (1/24 = 0.041667)
(EF-mu)/(kT exp(-x)) at x=8, 12 = 1.00017, 1.00000
NEGLECTED EFFECTS at 300 K
disorder width hbar/(2 tau) = 57.9 meV
n = 1e+11 cm^-2: mu shift, nonparabolic = -4.3 meV
  mu shift, disorder = -54.0 meV
n = 2e+12 cm^-2: mu shift, nonparabolic = -6.4 meV
  mu shift, disorder = -22.8 meV
n = 1e+13 cm^-2: mu shift, nonparabolic = -20.5 meV
  mu shift, disorder = -1.6 meV
At n = 1e13 cm^-2:
subband gap, empty film = 0.627 eV; with charge = 0.613 eV
second-subband density = 1.09e+04 cm^-2
unscreened exchange shift at T=0 = -80.7 meV
gate-insulator field (permittivity 18) = 1.01 MV/cm
SILICON DELTA LAYER, bare sheet potential, T=0
masses 0.19, 0.92 m_e; permittivity 11.7; degeneracy 4
one-subband density limit = 3.47e+12 cm^-2
at 1e14 cm^-2: n/D = 0.630 eV; ladder offset = 0.205 eV
no test failed
```
